# Valley splitting in a biaxially tensile (110) silicon film

## Question

I can do the strained (001) silicon film. In-plane tension makes the film contract along [001], and the two valleys on that axis go down. My exercise now has a (110) film under equal biaxial tension and asks for the valley splitting. I am supposed to show that the four valleys along [100] and [010] are lowered instead.

I am stuck on two points. The film contracts along [110], and no valley lies on that axis, so which valleys gain? Also, in the cube axes I get a shear strain $\varepsilon_{xy}$, which the usual formula $\Xi_d\,\mathrm{Tr}\,\varepsilon+\Xi_u\varepsilon_{ii}$ ignores. May I drop it? I would like numbers for 0.8 % tension.

## Answer

The [100] and [010] valleys gain, because their axes are stretched less than the [001] axis. The shear does not shift the valley energies at first order, although it changes the transverse masses of the [001] valleys linearly. At 0.8 % its second-order effect removes about a quarter of the splitting for the rough parameters used below, so it should be kept. This fraction depends strongly on the shear coupling $D$.

**Why shear is absent at first order.** Take $x,y,z$ along the cube axes and use tensor strain, so that $\varepsilon_{xy}$ is half the engineering shear. To first order a valley on the $z$ axis shifts by $\delta E=\sum_{ij}T_{ij}\varepsilon_{ij}$, with $T$ symmetric. The crystal operations that reverse $x$ or $y$ leave this valley in place. The first changes the sign of $\varepsilon_{xy}$ and $\varepsilon_{xz}$, the second that of $\varepsilon_{xy}$ and $\varepsilon_{yz}$, so these strains cannot appear linearly. A quarter turn about $z$, combined with inversion if needed, gives $T_{xx}=T_{yy}$. Two constants remain:

$$\delta E_{[001]}=\Xi_d\,\mathrm{Tr}\,\varepsilon+\Xi_u\varepsilon_{zz},\qquad \delta E_{[100]}=\Xi_d\,\mathrm{Tr}\,\varepsilon+\Xi_u\varepsilon_{xx}.$$

The trace term is common to all valleys and cancels in the splitting

$$S\equiv E_{[001]}-E_{[100]}=\Xi_u(\varepsilon_{zz}-\varepsilon_{xx}).$$

A positive $S$ means that the fourfold group is lowest.

**Strain in the film.** The normal is $\mathbf n=(1,1,0)/\sqrt2$. The strain is $e$ along both in-plane directions, [001] and $[1\bar10]$, and an unknown $q$ along $\mathbf n$:

$$\varepsilon=e(I-\mathbf n\mathbf n)+q\,\mathbf n\mathbf n.$$

The $xx$, $yy$ and $xy$ elements of $\mathbf n\mathbf n$ are all $1/2$, hence

$$\varepsilon_{xx}=\varepsilon_{yy}=\frac{e+q}{2},\quad \varepsilon_{zz}=e,\quad \varepsilon_{xy}=\frac{q-e}{2},\quad \varepsilon_{xz}=\varepsilon_{yz}=0.$$

The free surface carries no stress. Since $\sigma_{xx}=\sigma_{yy}$, the normal stress is $\sigma_{nn}=\sigma_{xx}+\sigma_{xy}$. With $\sigma_{xx}=C_{11}\varepsilon_{xx}+C_{12}(\varepsilon_{yy}+\varepsilon_{zz})$ and $\sigma_{xy}=2C_{44}\varepsilon_{xy}$,

$$(C_{11}+C_{12})\frac{e+q}{2}+C_{12}e+C_{44}(q-e)=0.$$

Multiplying by 2 and collecting $q$ gives

$$q=-e\,\frac{C_{11}+3C_{12}-2C_{44}}{C_{11}+C_{12}+2C_{44}}.$$

The tangential surface stresses also vanish: along $[1\bar10]$ the stress is $(\sigma_{xx}-\sigma_{yy})/2=0$, and along [001] it contains only $\sigma_{xz}$ and $\sigma_{yz}$, which are zero. The assumed form of the strain is therefore consistent.

**The linear splitting.** From the strain components, $\varepsilon_{zz}-\varepsilon_{xx}=(e-q)/2$. Inserting $q$, the $C_{44}$ terms in the numerator cancel:

$$\frac{e-q}{2}=\frac e2\,\frac{2C_{11}+4C_{12}}{C_{11}+C_{12}+2C_{44}}=g\,e,\qquad g=\frac{C_{11}+2C_{12}}{C_{11}+C_{12}+2C_{44}},$$

$$S^{(110)}_{\rm lin}=\Xi_u\,g\,e.$$

For the (001) film, $C_{11}\varepsilon_{zz}+2C_{12}e=0$ and $\varepsilon_{xx}=e$, so

$$S^{(001)}_{\rm lin}=\Xi_u\left(-\frac{2C_{12}}{C_{11}}-1\right)e=-\Xi_u e\,\frac{C_{11}+2C_{12}}{C_{11}}.$$

Elastic stability of a cubic crystal requires $C_{11}>|C_{12}|$, $C_{44}>0$ and $C_{11}+2C_{12}>0$. For $\Xi_u>0$ and $e>0$ the two splittings therefore have opposite signs.

The geometry explains this. In the (001) film the normal contraction acts fully on the [001] valley axis. In the (110) film [001] lies in the plane and takes the full tension, while [100] and [010] are at 45° to the normal and take the average of tension and contraction. In an elastically isotropic solid, $2C_{44}=C_{11}-C_{12}$, the (110) splitting would be half the (001) splitting in size.

**Numbers.** I use rough typical silicon values: $C_{11},C_{12},C_{44}=166,\,64,\,80$ GPa and $\Xi_u=9$ eV. Then

$$g=\frac{166+128}{166+64+160}=0.754,\qquad q=-0.8\,\%\times\frac{198}{390}=-0.406\,\%.$$

The strains are $\varepsilon_{xx}=0.197\,\%$, $\varepsilon_{zz}=0.8\,\%$ and $\varepsilon_{xy}=-0.603\,\%$. The fourfold valley axes are also stretched, but less than [001]. The linear splitting is

$$S^{(110)}_{\rm lin}=9\ \text{eV}\times0.754\times0.008=54\ \text{meV},$$

against $-128$ meV for a (001) film at the same in-plane strain. "Lowered" here means relative to the mean of the six valleys: at linear order the fourfold group lies $S/3=18$ meV below it and the [001] pair $2S/3=36$ meV above it. The common shift $\Xi_d\,\mathrm{Tr}\,\varepsilon+\Xi_u\,\mathrm{Tr}\,\varepsilon/3$ is separate.

**What the shear does.** The [001] minimum lies close to the zone-boundary point X, where two conduction bands meet, and $\varepsilon_{xy}$ couples them. With $\mathbf k$ measured from X, the standard two-band model is

$$E_\pm=\frac{\hbar^2k_z^2}{2m_l}+\frac{\hbar^2(k_x^2+k_y^2)}{2m_t}\pm\sqrt{\left(\frac{\hbar^2k_0k_z}{m_l}\right)^2+\left(D\varepsilon_{xy}-\frac{\hbar^2k_xk_y}{M}\right)^2},$$

where $1/M=1/m_t-1/m_0$. For the [100] and [010] valleys the corresponding shears are $\varepsilon_{yz}$ and $\varepsilon_{xz}$, which vanish here.

The lower band has its minimum at $k_x=k_y=0$. To see this, write $k_\perp^2=k_x^2+k_y^2$. Since $|k_xk_y|\le k_\perp^2/2$, the $k_xk_y$ term can raise the root by at most $\hbar^2k_\perp^2/2M$. The kinetic term costs $\hbar^2k_\perp^2/2m_t$, so leaving the axis costs at least $\hbar^2k_\perp^2/2m_0$.

On the axis set $u=k_z/k_0$, $d=D|\varepsilon_{xy}|$, $G=2\hbar^2k_0^2/m_l$ (the gap between the bands at the unstrained minimum) and $t=2d/G$. Then

$$E_-=\frac G2\left[\frac{u^2}{2}-\sqrt{u^2+t^2}\right],\qquad \frac{dE_-}{du}=\frac G2\,u\left[1-\frac1{\sqrt{u^2+t^2}}\right].$$

For $t<1$ the minimum is at $u^2=1-t^2$, where $E_-=-G/4-Gt^2/4$. Without shear it is $-G/4$, so the shift is $-Gt^2/4=-d^2/G$. For $t\ge1$ the minimum sits at $u=0$ with $E_-=-d$, and the shift is $G/4-d$.

Since $|\varepsilon_{xy}|=(e-q)/2=ge$, the corrected splitting is

$$S=\Xi_u g e-\frac{(Dge)^2}{G}\qquad\left(Dge<\frac G2\right).$$

With rough values $D=14$ eV, $m_l=0.92\,m_0$ and $k_0=0.15\times2\pi/a$, the gap is $G=0.499$ eV. Then $d=84.4$ meV, the shift is $-(84.4)^2/499=-14.3$ meV, and

$$S=54.3-14.3=40\ \text{meV}.$$

**Where the claim fails.** Setting $dS/de=0$ gives $e=\Xi_uG/(2D^2g)=1.5\,\%$ and

$$S_{\max}=\frac{\Xi_u^2G}{4D^2}=52\ \text{meV},$$

which contains no elastic constants. This maximum lies on the first branch because $\Xi_u<D$. Its height and position both scale as $1/D^2$: with $D=10$ eV they would be about 100 meV at 3.0 %, so these figures are only as good as the value of $D$. Above 2.4 % the second branch applies, $S=G/4-(D-\Xi_u)ge$, and it vanishes at

$$e=\frac{G}{4g(D-\Xi_u)}=3.3\,\%.$$

This formula needs $\Xi_u<D<2\Xi_u$, so that the zero falls on the second branch. On this branch the two [001] minima have merged into a single one at X, and beyond 3.3 % the model puts that minimum lowest. The reversal strain is sensitive to $D$: with $D=12$ eV the same formula gives 5.5 %. Linear elasticity and constant parameters are also doubtful at such strains, so 3.3 % is a rough model estimate, not a prediction for a real film. The statement in your exercise holds for small tension.

Under compression the linear term changes sign and the shear term does not. At $-0.8\,\%$ the splitting is $-54.3-14.3=-69$ meV, with the [001] pair lowest.

**Occupation at 300 K.** The shear also changes the masses of the [001] valleys and raises their density of states. With $\eta=2D\varepsilon_{xy}/G=-0.338$, expanding $E_-$ about its minimum gives inverse masses $(1-\eta^2)/m_l$ along $z$, $1/m_t-|\eta|/M$ along [110] and $1/m_t+|\eta|/M$ along $[1\bar10]$. For $m_t=0.19\,m_0$ the masses are 1.04, 0.26 and 0.15 $m_0$. The density of states, proportional to the square root of their product, rises by a factor 1.105. With Boltzmann statistics and $k_BT=25.9$ meV, the fourfold share in a bulk-like film is

$$\frac{4}{4+2(1.105)\,e^{-40.0/25.85}}=89\,\%,$$

compared with 67 % without strain. Summing Boltzmann factors over both bands of the model, without the parabolic approximation, also gives 89 %.

**Compared with a real film.** A tension of 0.8 % is roughly that of silicon grown on relaxed SiGe with 20 % Ge. Several inputs and neglected effects move $S$ by a few meV:

- Changing $\Xi_u$ by 1 eV moves $S$ by 6 meV. Changing $D$ by 1 eV moves it by about 2 meV, because the shear term of 14.3 meV scales as $D^2$. A larger change matters more: with $D=10$ eV and the same $G$, the shear term would be 7.3 meV and $S=47$ meV.
- Coupling to more distant bands has the scale $(D\varepsilon_{xy})^2/(3\ \text{eV})\approx2$ meV, where the 3 eV gap is an assumed round value. This is an order of magnitude, not a bound.
- In a 10 nm film with hard walls, the lowest level is $\hbar^2\pi^2/(2m_nL^2)$, where $1/m_n$ is the inverse mass along the normal. The fourfold valleys have $1/m_n=(1/m_l+1/m_t)/2$, so $m_n=0.315\,m_0$ and the level is 11.9 meV. The [001] pair, with $0.26\,m_0$, has 14.4 meV in the parabolic approximation; the non-parabolic two-band dispersion lowers this to about 13.9 meV. Confinement thus adds about 2 meV to $S$.
- Real films may relax partly. If the strain falls uniformly by 10 %, then $S=0.9\times54.3-0.81\times14.3=37$ meV.

The Boltzmann share assumes $10^{17}$ electrons per cm³, about 0.5 % of the effective density of states of the fourfold group. A transistor channel in its on state is usually much denser. Its valley shares then need Fermi statistics and the actual confining field, so the 89 % should not be carried over to it. The remaining values are in the numerical output below.

## Calculated quantities

```
C11: 166 GPa
C12: 64 GPa
C44: 80 GPa
Xi_u: 9 eV
D (shear coupling at X): 14 eV
ml: 0.92 m0
mt: 0.19 m0
lattice constant: 0.543 nm
k0 in units of 2pi/a: 0.15
k0: 1.736 1/nm
gap G at the valley minimum: 0.499 eV
in-plane strain e: 0.8 %
normal strain q: -0.4062 %
exx = eyy: 0.1969 %
ezz: 0.8 %
exy (tensor): -0.6031 %
elastic factor g, (110): 0.7538
(110) linear splitting E[001]-E[100]: 54.28 meV
(001) film, normal strain: -0.6169 %
(001) linear splitting E[001]-E[100]: -127.5 meV
shear energy D*|exy|: 84.43 meV
eta = 2 D exy / G: -0.3384
shear shift of [001] pair: -14.28 meV
(110) net splitting: 39.99 meV
change of net splitting per 1 eV of Xi_u: 6.031 meV
largest net splitting: 51.56 meV
strain at largest splitting: 1.52 %
strain where shear branch changes: 2.364 %
strain where valley order reverses: 3.31 %
[001] valley mass along [110], strained: 0.2617 m0
[001] valley mass along [1-10], strained: 0.1491 m0
[001] valley longitudinal mass, strained: 1.039 m0
density-of-states factor of [001] pair: 1.105
film thickness: 10 nm
fourfold mass along [110]: 0.315 m0
confinement energy, fourfold: 11.94 meV
confinement energy, [001] pair: 14.37 meV
confinement adds to splitting: 2.428 meV
remote-band scale (D exy)^2/gap: 2.376 meV
remote gap assumed: 3 eV
temperature: 300 K
kT: 25.85 meV
fourfold share, parabolic: 89.48 %
fourfold share, two-band sum: 88.8 %
mesh shift of that share (81 to 121 points): -1.1e-08 percentage points
fourfold share without strain: 66.67 %
(001) film, twofold share, parabolic: 98.58 %
electron density: 1e+17 cm^-3
effective density of states, fourfold: 1.829e+19 cm^-3
density / effective density of states: 0.0055
```
